# Equality of two Born charge formulas with ultrasoft and PAW augmentation, part 1

(Sections cited here and not found follow in the later parts.)

## Definitions and conventions

Hartree atomic units are used: $\hbar = m_e = 1$, the proton charge is $+1$ and the electron charge is $-1$. The crystal is written in one dimension, with cell length $a$, lattice translations $R$ and reciprocal vectors $G$; Remark 6 gives the tensor form in three dimensions. Atom $s$ sits at $\tau_s$ and carries the ionic charge $Z_s$, which is the charge of the nucleus plus the frozen core. There are $N_v$ occupied bands, each with occupation $f$ ($f=2$ for spin-degenerate bands), and the cell is neutral, $\sum_s Z_s = fN_v$. A Bloch pseudo-orbital is $\psi_{nk}(x) = e^{ikx}u_{nk}(x)$ with $u_{nk}$ periodic. Brackets between periodic functions are integrals over one cell. The zone average is $\langle F\rangle_k = (a/2\pi)\int_{-\pi/a}^{\pi/a}F(k)\,dk$. A lattice-periodic operator $A$ has the Bloch form $A_k = e^{-ikx}Ae^{ikx}$. A family $u_k$ is in a periodic gauge if $u_{k+2\pi/a} = e^{-2\pi i x/a}u_k$; since $A_{k+2\pi/a} = e^{-2\pi ix/a}A_ke^{2\pi ix/a}$, every bracket $\langle u_k|A_k|u'_k\rangle$ between two such families is a periodic function of $k$, and the zone average of its $k$-derivative vanishes.

**Projectors.** Each atom carries real localized projectors $\beta_i(x-\tau)$. The index $i$ includes the atom label, $\tau$ without a label is the position of the atom that owns the index, and every matrix with two projector indices couples only projectors of the same atom. Define the periodic function $\beta_i^k(x) = \sum_R e^{-ik(x-R)}\beta_i(x-\tau-R)$. The substitution $y = x-R$ turns the cell integral and the sum over $R$ into one integral over all space,

$$\langle\beta_i^k|u\rangle = \int\beta_i(y-\tau)\,e^{iky}u(y)\,dy ,$$

which is the projection of $\psi = e^{iky}u$ on the projector of the home cell; the projector of cell $R$ gives the same number times $e^{ikR}$. Differentiating at fixed $u$ and writing $y = (y-\tau)+\tau$ gives

$$\partial_k\langle\beta_i^k| = \langle\beta_i'^k| + i\tau\langle\beta_i^k|,\qquad \langle\beta_i'^k|u\rangle \equiv i\int\beta_i(y-\tau)\,(y-\tau)\,e^{iky}u(y)\,dy. \tag{1}$$

**Augmentation.** Each atom has real, symmetric, localized functions $Q_{ij}(x-\tau)$ with moments $q_{ij} = \int Q_{ij}(y)\,dy$ and $d_{ij} = \int yQ_{ij}(y)\,dy$ and transform $\hat Q_{ij}(p) = \int Q_{ij}(y)e^{-ipy}dy = q_{ij} - ip\,d_{ij} + O(p^2)$. A multiplicative operator $o(x)$ is represented on pseudo-orbitals by

$$\tilde o = o + \sum_R\sum_{ij}|\beta_{iR}\rangle\Big[\int o(x)\,Q_{ij}(x-\tau-R)\,dx\Big]\langle\beta_{jR}|. \tag{2}$$

For ultrasoft pseudopotentials (2) is the definition. In the PAW method it follows from the transformation $T = 1+\sum_i(|\phi_i\rangle-|\tilde\phi_i\rangle)\langle\beta_i|$, where the all-electron and pseudo partial waves $\phi_i$ and $\tilde\phi_i$ coincide outside non-overlapping spheres, under the assumption that the set is complete in the spheres, $\psi = \sum_i\tilde\phi_ic_i$ inside with $c_i = \langle\beta_i|\psi\rangle$. Then $T\psi = \psi$ outside, and inside $T\psi = \sum_i\tilde\phi_ic_i+\sum_i(\phi_i-\tilde\phi_i)c_i = \sum_i\phi_ic_i$. The matrix element $\langle T\psi|o|T\psi'\rangle$ differs from $\langle\psi|o|\psi'\rangle$ only by the sphere integrals, and the difference is $\sum_{ij}c_i^*c'_j\int o\,(\phi_i\phi_j-\tilde\phi_i\tilde\phi_j)$. This is (2) with $Q_{ij} = \phi_i\phi_j-\tilde\phi_i\tilde\phi_j$. A smooth replacement of $Q_{ij}$ (a pseudized augmentation function or a compensation charge) represents $o=1$ and $o=x$ correctly if and only if it keeps $q_{ij}$ and $d_{ij}$. The two cases needed are

$$S = 1+\sum_{R,ij}|\beta_{iR}\rangle q_{ij}\langle\beta_{jR}|,\qquad \tilde x = x+\sum_{R,ij}|\beta_{iR}\rangle\,[d_{ij}+(\tau+R)q_{ij}]\,\langle\beta_{jR}|, \tag{3}$$

the second because $\int xQ_{ij}(x-\tau-R)dx = \int(y+\tau+R)Q_{ij}(y)dy$. Acting with $S$ on $\psi_k$ gives $\psi_k+\sum_R\beta_{iR}e^{ikR}q_{ij}c_j$, so $S_k = 1+\sum_{ij}|\beta_i^k\rangle q_{ij}\langle\beta_j^k|$.

**Generalized density and potential.** For a Hermitian family $\Gamma_k$ define the linear map $\mathcal N[\Gamma] = (n,\rho)$ by

$$\rho_{ij} = f\big\langle\langle\beta_j^k|\Gamma_k|\beta_i^k\rangle\big\rangle_k,\qquad n(x) = f\langle\Gamma_k(x,x)\rangle_k+\sum_{R,ij}\rho_{ij}Q_{ij}(x-\tau-R).$$

With $\Gamma_k = \sum_n|u_{nk}\rangle\langle u_{nk}|$ this is the generalized density $N$ of the state, and $\rho_{ij} = f\langle\sum_n\langle u_n|\beta_i^k\rangle\langle\beta_j^k|u_n\rangle\rangle_k$. A generalized potential is a pair $V = (v,D^1)$ of a real periodic function and a Hermitian matrix, with pairing $(V,N) = \int_{\rm cell}vn\,dx+\sum_{ij}D^1_{ij}\rho_{ij}$. Its operator is

$$\hat O_k[V] = v+\sum_{ij}|\beta_i^k\rangle\Big[\int vQ_{ij}(x-\tau)\,dx+D^1_{ij}\Big]\langle\beta_j^k|.$$

Inserting the definition of $\mathcal N$ into the pairing, and using that the cell integral of $v\sum_RQ_{ij}(x-\tau-R)$ is the full integral of $vQ_{ij}(x-\tau)$, gives the adjoint identity

$$(V,\mathcal N[\Gamma]) = f\langle\operatorname{tr}\hat O_k[V]\,\Gamma_k\rangle_k. \tag{4}$$

Both $\mathcal N$ and $\hat O$ depend on the positions through $\beta$ and $Q$.

**Energy.** The energy per cell is

$$E_{\rm KS} = f\Big\langle\sum_n\langle u_n|h_k|u_n\rangle\Big\rangle_k+(V_{\rm ion},N)+E_{\rm Hxc}[N]+E_{\rm ii}(\tau),$$

with $h_k = \tfrac12(-i\partial_x+k)^2+\sum|\beta_i^k\rangle D^0_{ij}\langle\beta_j^k|$, constant $D^0$, $V_{\rm ion} = (v_{\rm ion},0)$ a sum of local atomic potentials, and $E_{\rm ii}$ the ion-ion energy. The dependence of $E_{\rm Hxc}$ on $\rho_{ij}$ carries the PAW one-centre terms. Let $V_{\rm Hxc} = \delta E_{\rm Hxc}/\delta N$, $V_{\rm eff} = V_{\rm ion}+V_{\rm Hxc}$, and let $\mathcal K$ be the second derivative, $\delta V_{\rm Hxc} = \mathcal K\,\delta N$. By (4), $\delta E_{\rm KS} = f\langle\operatorname{tr}H_k\,\delta\Gamma_k\rangle_k$ with $H_k = h_k+\hat O_k[V_{\rm eff}]$. The orbitals obey $\langle u_m|S_k|u_n\rangle = \delta_{mn}$, and at zero field $H_ku = \varepsilon S_ku$.

**Dipole, enthalpy and the two charges.** In a smooth periodic gauge the Wannier functions $w_n = \langle\psi_{nk}\rangle_k$ are localized, and the crystal charge is a lattice repetition of one neutral localized unit made of the ions of one cell and the augmented densities of the $w_n$. The dipole of that unit defines the polarization times the cell size,

$$p = \sum_sZ_s\tau_s-fX,\qquad X = \sum_n\langle w_n|\tilde x|w_n\rangle_{\rm all\ space}.$$

In a macroscopic field $\mathcal E$ the electric enthalpy per cell is $F = E_{\rm KS}-\mathcal Ep = E_{\rm KS}+f\mathcal EX-\mathcal E\sum_sZ_s\tau_s$. The $G=0$ term of the Hartree energy is omitted, so no uniform field arises from the periodic charge and $\mathcal E$ is the total macroscopic field. Let $\lambda = \tau_s$ for one atom, moved together with all its periodic images, and let $\Phi_\lambda = -dF/d\lambda$ be the force at the stationary point of $F$. The two Born charges are

$$Z^P = \frac{dp}{d\lambda}\Big|_{\mathcal E=0},\qquad Z^F = \frac{d\Phi_\lambda}{d\mathcal E}\Big|_{\mathcal E=0,\ \tau\ \rm fixed}.$$

**Assumptions.** (A1) $S_k$ is positive definite. (A2) At every $k$ the occupied levels are separated from the empty ones by a gap, and a smooth periodic gauge exists. (A3) $E_{\rm Hxc}$ is a twice differentiable functional of $N$ with no explicit dependence on the positions, so that $\mathcal K$ is symmetric, $(\mathcal KN_1,N_2) = (\mathcal KN_2,N_1)$. (A4) The self-consistent linear-response equations have a unique solution, which is the case when the zero-field state is a nondegenerate stationary point up to gauge changes. The atoms need not be at equilibrium positions. For a continuous $k$ the enthalpy has no lower bound, because a uniform field lowers the energy of electrons carried far enough along the crystal, and $F$ is understood as the stationary branch that continues the zero-field state, to first order in $\mathcal E$.

A superscript $\lambda$ or $\mathcal E$ denotes a first derivative at $\mathcal E=0$. On $S$, $W$, $\beta$ and $h$ it is the explicit derivative with respect to the position; $\beta_i^\lambda = -\partial_x\beta_i$ for projectors of the moved atom and zero otherwise. Matrix elements in the occupied space are written $S^\lambda_{mn} = \langle u_m|S^\lambda|u_n\rangle$ and $W_{mn} = \langle u_m|W|u_n\rangle$.

## The position operator in Bloch form

**Lemma 1.** Define $K(k,k') = 1+\sum_{ij}|\beta_i^k\rangle\hat Q_{ij}(k'-k)e^{-i(k'-k)\tau}\langle\beta_j^{k'}|$ and $W_k = \partial_{k'}K(k,k')|_{k'=k}$. Then $K(k,k) = S_k$, $K(k,k')^\dagger = K(k',k)$, and

$$W_k = \sum_{ij}|\beta_i^k\rangle\big[q_{ij}\langle\beta_j'^k|-i\,d_{ij}\langle\beta_j^k|\big],\qquad \partial_kS_k = W_k+W_k^\dagger,\qquad (\tilde x-Sx)_k = iW_k. \tag{5}$$

*Proof.* With $b = k'-k$, the number $\langle u_k|K|u'_{k'}\rangle$ is the matrix element per cell of the operator (2) for $o = e^{-ibx}$ between $\psi_k$ and $\psi'_{k'}$: the plain part is $\int u_k^*u'_{k'}$, and the term of cell $R$ carries the phases $e^{-ikR}e^{-ib(\tau+R)}e^{ik'R} = e^{-ib\tau}$, the same for all $R$. At $b=0$, $\hat Q = q$ gives $K = S_k$. Real symmetric $Q$ gives $\hat Q_{ij}(b)^* = \hat Q_{ji}(-b)$, which is the adjoint relation. The $k'$-derivative at $b=0$ acts on three factors: $\hat Q$ gives $-id_{ij}$, the phase gives $-i\tau q_{ij}$, and the projector gives $q_{ij}(\langle\beta_j'^k|+i\tau\langle\beta_j^k|)$ by (1). The two terms in $\tau$ cancel, which leaves the first formula. The derivative of $S_k = K(k,k)$ is the sum of the derivatives in the first and second argument; by the adjoint relation the first is the adjoint of the second. Finally, (3) gives $Sx = x+\sum|\beta_{iR}\rangle q_{ij}\langle\beta_{jR}|x$, hence

$$\tilde x-Sx = \sum_{R,ij}|\beta_{iR}\rangle\big[d_{ij}\langle\beta_{jR}|-q_{ij}\langle\beta_{jR}|(x-\tau-R)\big].$$

This operator is lattice periodic. In its Bloch form the bra $\langle\beta_j|(x-\tau)$ becomes $-i\langle\beta_j'^k|$ by (1), so the form is $\sum|\beta_i^k\rangle[d_{ij}\langle\beta_j^k|+iq_{ij}\langle\beta_j'^k|]$, which is $i$ times the first formula. $\square$

The program checks $W$ and $\partial_kS = W+W^\dagger$ against central differences of $K$ and $S$ to $10^{-7}$. The dipole term $-i|\beta\rangle d\langle\beta|$ is anti-Hermitian and drops out of $W+W^\dagger$: the overlap operator fixes the Hermitian part of $W$ but not this term.

**Lemma 2.** Let $\xi_n = (S_k\partial_k+W_k)u_n$ and $\mathcal X = i(S_k\partial_k+W_k)$. Then: (a) $X = \langle\sum_n\langle u_n|i\xi_n\rangle\rangle_k$. (b) For any two families $y_k$, $z_k$ in a periodic gauge, $\langle\langle y|\mathcal Xz\rangle\rangle_k = \langle\langle\mathcal Xy|z\rangle\rangle_k$; therefore $X$ is real and $\delta X = \langle\sum_n2\operatorname{Re}\langle\delta u_n|i\xi_n\rangle\rangle_k$ for unconstrained $\delta u_n$. (c) For $S$-orthonormal orbitals the matrix $A_{mn} = \langle u_m|i\xi_n\rangle$ is Hermitian at each $k$. (d) A unitary mixing of the occupied orbitals changes $X$ by an integer multiple of $a$.

*Proof.* (a) For a periodic operator $B$ and $w = \langle e^{ikx}y_k\rangle_k$, $w' = \langle e^{ikx}z_k\rangle_k$, splitting the full integral into cells gives the factor $\sum_Re^{i(k'-k)R} = (2\pi/a)\delta(k-k')$, which removes one zone average and leaves $\langle w|B|w'\rangle = \langle\langle y_k|B_k|z_k\rangle\rangle_k$. Next, $xe^{ikx} = -i\partial_ke^{ikx}$, and integration by parts in $k$ gives $xw_n = \langle e^{ikx}i\partial_ku_n\rangle_k$; the boundary term vanishes because $e^{ikx}u_k$ is periodic in $k$. Writing $\tilde x = Sx+(\tilde x-Sx)$ and applying the first rule with $B = S$ and with $B = \tilde x-Sx$, whose Bloch form is $iW$, gives (a).

(b) The product rule and (5) give $\partial_k\langle y|S|z\rangle = \langle\partial_ky|S|z\rangle+\langle y|(W+W^\dagger)|z\rangle+\langle y|S|\partial_kz\rangle$, which regroups as

$$\partial_k\langle y|S|z\rangle = \langle y|(S\partial_k+W)z\rangle+\langle(S\partial_k+W)y|z\rangle. \tag{6}$$

The left side averages to zero. Multiplying by $i$ and noting that $\langle\mathcal Xy| = -i\langle(S\partial_k+W)y|$ gives the Hermiticity. The variation $\langle\delta u|\mathcal Xu\rangle+\langle u|\mathcal X\delta u\rangle$ then averages to a number plus its complex conjugate.

(c) For $y = u_m$, $z = u_n$ the left side of (6) is $\partial_k\delta_{mn} = 0$, so $\langle u_m|\xi_n\rangle = -\langle u_n|\xi_m\rangle^*$, and multiplication by $i$ makes the matrix Hermitian.

(d) Under $u_n\to\sum_mu_m\omega_{mn}(k)$ with $\omega$ unitary and periodic, $\operatorname{tr}A\to\operatorname{tr}\omega^\dagger A\omega+i\operatorname{tr}\omega^\dagger\partial_k\omega$, the second term coming from $S\partial_k$ acting on $\omega$. With $\det\omega = e^{i\theta}$, $\operatorname{tr}\omega^\dagger\partial_k\omega = i\partial_k\theta$, and the average of $-\partial_k\theta$ is $-(a/2\pi)$ times a multiple of $2\pi$. $\square$

By (d), an infinitesimal gauge change leaves $X$ unchanged, so derivatives of $X$ are well defined although $X$ itself is defined modulo $a$. The matrix $A$ is the Berry connection of the augmented problem and depends on the gauge.

**Lemma 3.** On a mesh $k_j$ of $N_k$ points with spacing $b = 2\pi/(N_ka)$, let $U_j$ be the set of occupied orbitals as columns, $M_j = U_j^\dagger K(k_j,k_{j+1})U_{j+1}$ with the periodic gauge imposed at the closing link, and $X_{N_k} = -(a/2\pi)\sum_j\operatorname{Im}\ln\det M_j$. For orbitals analytic in $k$, $X_{N_k} = X+c_2b^2+c_4b^4+\dots$ modulo $a$, up to terms exponentially small in $N_k$.

*Proof.* Let $M(k,k') = U_k^\dagger K(k,k')U_{k'}$ and $\varphi(k,b) = \operatorname{Im}\ln\det M(k-b/2,k+b/2)$. Since $M(k',k) = M(k,k')^\dagger$, reversing $b$ conjugates the determinant, so $\varphi$ is odd in $b$: $\varphi = b\varphi_1(k)+b^3\varphi_3(k)+\dots$ At $b=0$, $M=1$, the derivative in the second argument is $U^\dagger\xi$ and that in the first is its adjoint, so $\partial_b\ln\det M = \tfrac12\operatorname{tr}[U^\dagger\xi-(U^\dagger\xi)^\dagger]$ and $\varphi_1 = \operatorname{Im}\operatorname{tr}U^\dagger\xi$. By Lemma 2(c) the trace is imaginary, so $\operatorname{tr}A = i\operatorname{tr}U^\dagger\xi = -\varphi_1$. The sum $b\sum_j$ over midpoints of an analytic periodic function equals its integral except for the Fourier harmonics of order $N_k, 2N_k,\dots$, which decay exponentially. Hence $X_{N_k} = -(a/2\pi)\int(\varphi_1+b^2\varphi_3+\dots)dk$. $\square$

## First-order orbitals

Define $P_v = \sum_n|u_n\rangle\langle u_n|S$ and $P_c = 1-P_v$, so that $P_c^\dagger = 1-S\sum_n|u_n\rangle\langle u_n|$. Orthonormality gives $P_cu_n = 0$, $P_c^\dagger Su_n = 0$ and $\langle u_n|SP_c = 0$, and direct multiplication gives $P_c^\dagger S = SP_c$. From $Hu_n = \varepsilon_nSu_n$ one has $S\sum|u_n\rangle\langle u_n|H = \sum S|u_n\rangle\varepsilon_n\langle u_n|S = H\sum|u_n\rangle\langle u_n|S$, so $P_c^\dagger H = HP_c$. Let $L_n = H-\varepsilon_nS$, which is Hermitian and satisfies $P_c^\dagger L_n = L_nP_c$. With the empty eigenvectors $|c\rangle$, the operator $g_n = \sum_c|c\rangle\langle c|/(\varepsilon_c-\varepsilon_n)$ is finite by (A2), and $L_ng_n = \sum_cS|c\rangle\langle c| = P_c^\dagger$, because completeness reads $\sum_{\rm all}S|j\rangle\langle j| = 1$. The equation $L_ny = -P_c^\dagger r$ with $y = P_cy$ therefore has the unique solution $y = -g_nr$.

A smooth periodic gauge need not consist of eigenvectors. Every final expression below is a trace over the occupied space, unchanged by a $k$-independent unitary mixing, so at any chosen $k$ the smooth frame may be rotated by a constant matrix until it is the eigenvector frame at that $k$. This is understood whenever $\varepsilon_n$ appears.

This part has put the position operator of the augmented problem in Bloch form, expressed the electronic centre $X$ through it, and set up the projected equation for first-order orbitals. What remains is to derive the polarization and force expressions for the Born charge and to prove that they coincide.
